# Exact kick-out diffusion profiles by exchanging position and accumulated amount: verification in Python

```python
"""Kick-out diffusion of gold in silicon: C_t = d/dx( K C^-2 dC/dx ).

Result under test: with M the accumulated amount (dM/dx = C), counted from a
plane that no net gold crosses, the inverse function x(M,t) obeys the linear
heat equation x_t = K x_MM, and C = 1/x_M.
Exact profiles follow for a half-space and, in the limit of infinite surface
concentration and no gold at the start, for a wafer of half-thickness L:
    C = C_m exp( erfinv(x/L)^2 ),   C_m = sqrt(pi K t)/L   (x from the centre).
C: substitutional gold, C_s: its surface value, C_b: its starting value,
K = D_I C_Ieq C_s, D_I and C_Ieq: self-interstitial diffusivity and equilibrium
concentration, D* = K/C_s^2: gold diffusivity at C = C_s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfinv


def graded_faces(length, cells, linear_part):
    s = np.linspace(0.0, 1.0, cells + 1)
    return length * (linear_part * s + (1 - linear_part) * s**2)


def evolve(u_start, faces, times, surface=True, vacancy=0.0, sink=0.0):
    """Finite volumes for u_t = ((1/u^2 + vacancy) u_z)_z + sink (1/u - 1).

    z = 0 is held at u = 1 if surface is True, otherwise sealed; far end sealed.
    The logarithm of u is integrated, which keeps u positive.
    """
    mid, width = 0.5 * (faces[1:] + faces[:-1]), np.diff(faces)

    def rate(_, log_u):
        u = np.exp(log_u)
        potential = vacancy * u - 1 / u
        first = (potential[0] - (vacancy - 1)) / mid[0] if surface else 0.0
        slope = np.concatenate(([first], np.diff(potential) / np.diff(mid), [0.0]))
        return (np.diff(slope) / width + sink * (1 / u - 1)) / u

    run = solve_ivp(rate, (0, times[-1]), np.log(u_start), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-9, lband=1, uband=1)
    assert run.success
    return np.exp(run.y.T)


# ---- general identity behind the exchange of x and M ----
M, t, K_sym = sp.symbols("M t K", positive=True)
X = sp.Function("x")(M, t)
X_M = sp.diff(X, M)


def d_dx(f):
    return sp.diff(f, M) / X_M


C_sym = 1 / X_M
C_t_fixed_x = sp.diff(C_sym, t) - sp.diff(X, t) * d_dx(C_sym)
residual = C_t_fixed_x - K_sym * d_dx(d_dx(C_sym) / C_sym**2)
heat_defect = sp.diff(X, t) - K_sym * sp.diff(X, M, 2)
assert sp.simplify(residual + d_dx(heat_defect / X_M)) == 0

# ---- exchange of x and C: valid but nonlinear (K = L = 1) ----
c = sp.symbols("c", positive=True)
x_of_c = sp.erf(sp.sqrt(sp.log(c / sp.sqrt(sp.pi * t))))


def exchange_ratio(position):
    right = -sp.diff(1 / (c**2 * sp.diff(position, c)), c)
    return float((right / sp.diff(position, t)).subs({c: 2.0, t: 0.3}).evalf())


ratio_single, ratio_double = exchange_ratio(x_of_c), exchange_ratio(2 * x_of_c)
assert abs(ratio_single - 1) < 1e-9
assert abs(ratio_double - 1) > 0.5


# ---- wafer profile put into the original equation by finite differences ----
def wafer_unit(x, time):
    return np.sqrt(np.pi * time) * np.exp(erfinv(x)**2)


h = 1e-3
for x0 in (0.1, 0.5, 0.8):
    left = (wafer_unit(x0, 0.3 + h) - wafer_unit(x0, 0.3 - h)) / (2 * h)
    right = -(1 / wafer_unit(x0 + h, 0.3) - 2 / wafer_unit(x0, 0.3)
              + 1 / wafer_unit(x0 - h, 0.3)) / h**2
    assert abs(right / left - 1) < 1e-4

# ---- superposed modes in M against the original equation, sealed walls ----
M_grid = np.linspace(0, np.pi, 20001)


def two_modes(x, time):
    a, b = 0.5 * np.exp(-time), 0.2 * np.exp(-4 * time)
    x_grid = M_grid + a * np.sin(M_grid) + 0.5 * b * np.sin(2 * M_grid)
    m = np.interp(x, x_grid, M_grid)
    return 1 / (1 + a * np.cos(m) + b * np.cos(2 * m))


faces = np.linspace(0, np.pi, 301)
mid = 0.5 * (faces[1:] + faces[:-1])
modes_run = evolve(two_modes(mid, 0.0), faces, [0.3], surface=False)[0]
modes_error = np.max(np.abs(modes_run / two_modes(mid, 0.3) - 1))
modes_change = np.max(np.abs(two_modes(mid, 0.0) / two_modes(mid, 0.3) - 1))
assert modes_error < 1e-3 < 0.05 < modes_change


# ---- half-space with background ----
def uptake_number(surface_over_background):
    return brentq(lambda q: np.sqrt(np.pi) * q * np.exp(q * q) * (1 + erf(q))
                  - surface_over_background + 1, 0, 10)


u_b = 0.1
lam = uptake_number(1 / u_b)
amplitude = -(1 / u_b - 1) / (1 + erf(lam))
xi = np.linspace(-lam, 4, 4001)
x_exact = 2 * (xi / u_b + amplitude * (xi * erfc(xi) - np.exp(-xi**2) / np.sqrt(np.pi)))
u_exact = 1 / (1 / u_b + amplitude * erfc(xi))
faces = graded_faces(100.0, 500, 0.01)
mid, width = 0.5 * (faces[1:] + faces[:-1]), np.diff(faces)
half_run = evolve(np.full(mid.size, u_b), faces, [1.0])[0]
half_uptake = np.sum((half_run - u_b) * width)
inside = mid < x_exact[-1]
half_error = np.max(np.abs(half_run[inside] / np.interp(mid[inside], x_exact, u_exact) - 1))
assert abs(x_exact[0]) < 1e-9
assert abs(half_uptake / (2 * lam) - 1) < 3e-3
assert half_error < 5e-3

# ---- worked example: rough values for gold in silicon at 1000 C ----
temperature = 1273.15          # K
thickness = 500e-4             # cm
C_s, C_Ieq, D_I = 1e16, 1e12, 3e-6      # cm^-3, cm^-3, cm^2/s
C_ieq, D_i = 1e14, 1e-5                 # interstitial gold: cm^-3, cm^2/s
L = thickness / 2
K = D_I * C_Ieq * C_s
D_star = K / C_s**2
C_b = (-C_Ieq + np.sqrt(C_Ieq**2 + 4 * C_s * C_Ieq)) / 2
minutes = np.array([15.0, 60.0, 240.0])
seconds = 60 * minutes
t_shift = (C_b * L)**2 / (np.pi * K)

faces = graded_faces(1.0, 240, 0.05)
mid, width = 0.5 * (faces[1:] + faces[:-1]), np.diff(faces)
scaled_times = D_star * seconds / L**2
wafer_run = evolve(np.full(mid.size, C_b / C_s), faces, scaled_times)


def wide_half_thickness(time):
    reach = np.sqrt(np.pi * K * time)
    return brentq(lambda w: w * erf(np.sqrt(max(np.log(C_s * w / reach), 0.0))) - L,
                  reach / C_s, 10 * L + reach / C_s)


def lower_profile(x, time):
    wide = wide_half_thickness(time)
    return np.sqrt(np.pi * K * time) / wide * np.exp(erfinv(x / wide)**2)


def upper_profile(x, time):
    centre = np.sqrt(np.pi * K * (time + t_shift)) / L
    return np.minimum(C_s, centre * np.exp(erfinv(x / L)**2))


x_mid = L * (1 - mid)
for time, u in zip(seconds, wafer_run):
    # margin covers the grid error near the steep surface layer
    assert np.all(C_s * u > lower_profile(x_mid, time) * (1 - 3e-3))
    assert np.all(C_s * u < upper_profile(x_mid, time) * (1 + 3e-3))

hour = seconds[1]
ideal_centre = np.sqrt(np.pi * K * seconds) / L
centre_run = C_s * wafer_run[:, -1]
growth_power = np.log(centre_run[2] / centre_run[1]) / np.log(4)
wide_hour = wide_half_thickness(hour)
dose_low = 4 * np.sqrt(K * hour) * erfinv(L / wide_hour)
upper_centre = np.sqrt(np.pi * K * (hour + t_shift)) / L
xi_cut = np.sqrt(np.log(C_s / upper_centre))
dose_high = 2 * (2 * np.sqrt(K * (hour + t_shift)) * xi_cut + C_s * L * erfc(xi_cut))
dose_run = 2 * L * C_s * np.sum(wafer_run[1] * width)
assert dose_low * 0.997 < dose_run < dose_high * 1.003


# ---- full kick-out model: mobile interstitial gold and self-interstitials ----
def full_model(time, d_self, self_eq, d_gold, gold_eq):
    """Centre value of substitutional gold; only local mass action is assumed."""
    p_eq, g_eq = self_eq / C_s, gold_eq / C_s
    k = p_eq / g_eq

    def divergence(f, f_surface):
        slope = np.concatenate(([(f[0] - f_surface) / mid[0]],
                                np.diff(f) / np.diff(mid), [0.0]))
        return np.diff(slope) / width / L**2

    def rate(_, y):
        s, p = y[0::2], y[1::2]
        gold_in = d_gold * divergence(s * p / k, g_eq)
        self_in = d_self * divergence(p, p_eq)
        out = np.empty_like(y)
        out[0::2] = (gold_in - self_in * s / k) / (1 + (p + s) / k)
        out[1::2] = out[0::2] + self_in
        return out

    start = np.zeros(2 * mid.size)
    start[1::2] = p_eq
    run = solve_ivp(rate, (0, time), start, method="LSODA", t_eval=[time],
                    rtol=1e-6, atol=1e-11, lband=3, uband=3)
    assert run.success
    return C_s * run.y[-2, -1]


plateau = full_model(5.0, D_I, C_Ieq, 1000 * D_i, C_ieq)
assert abs(plateau / C_b - 1) < 0.01
limit_full = full_model(hour, 100 * D_I, C_Ieq / 100, 100 * D_i, C_ieq)
limit_start = np.sqrt(C_s * C_Ieq / 100)
limit_reduced = C_s * evolve(np.full(mid.size, limit_start / C_s), faces,
                             [scaled_times[1]])[0][-1]
assert abs(limit_full / limit_reduced - 1) < 0.01
full_centre = full_model(hour, D_I, C_Ieq, D_i, C_ieq)

# ---- other neglected effects, for the same wafer and hour ----
start = np.full(mid.size, C_b / C_s)
vacancy_ratio = 1.0            # D_V C_Veq / (D_I C_Ieq), rough
vacancy_centre = C_s * evolve(start, faces, [scaled_times[1]], vacancy=vacancy_ratio)[0][-1]
dislocations, core_radius = 1e3, 1e-7        # cm^-2, cm
sink_strength = 2 * np.pi * dislocations / np.log(
    1 / (np.sqrt(np.pi * dislocations) * core_radius))
sink_centre = C_s * evolve(start, faces, [scaled_times[1]],
                           sink=sink_strength * L**2)[0][-1]
assert vacancy_centre > centre_run[1] and sink_centre > centre_run[1]
gap = 0.8                      # eV, rough gap of hot silicon
kT = const.k * temperature
states = 2 * (2 * np.pi * const.m_e * kT / const.h**2)**1.5 * 1e-6
n_i = states * np.exp(-gap * const.e / (2 * kT))
assert n_i > 10 * C_s


def percent(value):
    return 100 * (value / centre_run[1] - 1)


print(f"x-C exchange, right/left side: x {ratio_single:.4f}, 2x {ratio_double:.4f}")
print(f"two-mode profile: largest relative error {modes_error:.1e}")
print(f"two-mode profile: largest relative change in run {modes_change:.3f}")
print(f"half-space C_s/C_b = 10: lambda = {lam:.4f}")
print(f"  uptake/(C_s sqrt(D* t)): formula {2*lam:.4f}, numerical {half_uptake:.4f}")
print(f"  largest relative profile error {half_error:.1e}")
for ratio in (1e2, 1e4, 1e6):
    print(f"lambda for C_s/C_b = {ratio:.0e}: {uptake_number(ratio):.4f}")
print(f"temperature {temperature:.2f} K, thickness {thickness*1e4:.0f} um")
print(f"C_s = {C_s:.1e} cm^-3, C_I^eq = {C_Ieq:.1e} cm^-3, D_I = {D_I:.1e} cm^2/s")
print(f"Au_i: C_i^eq = {C_ieq:.1e} cm^-3, D_i = {D_i:.1e} cm^2/s")
print(f"K = {K:.3e} cm^-4 s^-1, D* = {D_star:.3e} cm^2/s")
print(f"starting value C_0 = {C_b:.3e} cm^-3, time shift t_0 = {t_shift:.1f} s")
print(f"full model plateau at 5 s, fast Au_i: {plateau:.3e} cm^-3")
print("centre concentration in cm^-3: ideal, lower, numerical, upper")
for i, time in enumerate(seconds):
    print(f"  {minutes[i]:.0f} min: {ideal_centre[i]:.3e} {lower_profile(0.0, time):.3e} "
          f"{centre_run[i]:.3e} {upper_profile(0.0, time):.3e}")
print(f"growth power of centre value, 60 to 240 min: {growth_power:.3f}")
print(f"L' at 60 min = {wide_hour*1e4:.2f} um (L = {L*1e4:.0f} um)")
print("profile at 60 min in cm^-3: depth, lower, numerical, upper")
for depth in (5, 25, 50, 100, 250):
    x = L - depth * 1e-4
    value = C_s * np.exp(np.interp(depth * 1e-4 / L, mid, np.log(wafer_run[1])))
    print(f"  {depth} um: {lower_profile(x, hour):.3e} {value:.3e} {upper_profile(x, hour):.3e}")
print(f"dose at 60 min in cm^-2: lower {dose_low:.3e}, numerical {dose_run:.3e}, "
      f"upper {dose_high:.3e}")
print(f"limit test, centre: full {limit_full:.3e}, reduced {limit_reduced:.3e} cm^-3")
print(f"storage ratio C_s C_I^eq/C^2 at centre, 60 min: {C_s*C_Ieq/centre_run[1]**2:.4f}")
print(f"full model, centre at 60 min: {full_centre:.3e} cm^-3 ({percent(full_centre):+.1f} %)")
print(f"vacancy path, D_V C_V^eq/(D_I C_I^eq) = {vacancy_ratio:.1f}: "
      f"{vacancy_centre:.3e} cm^-3 ({percent(vacancy_centre):+.1f} %)")
print(f"dislocations {dislocations:.0e} cm^-2, core radius {core_radius*1e7:.0f} nm: "
      f"{sink_centre:.3e} cm^-3 ({percent(sink_centre):+.1f} %)")
print(f"intrinsic carriers, rough gap {gap:.1f} eV: {n_i:.1e} cm^-3, n_i/C_s = {n_i/C_s:.0f}")
print("every check passed")
```

Printed output:

```
x-C exchange, right/left side: x 1.0000, 2x 0.2500
two-mode profile: largest relative error 3.8e-06
two-mode profile: largest relative change in run 0.191
half-space C_s/C_b = 10: lambda = 1.0042
  uptake/(C_s sqrt(D* t)): formula 2.0084, numerical 2.0084
  largest relative profile error 9.7e-06
lambda for C_s/C_b = 1e+02: 1.6793
lambda for C_s/C_b = 1e+04: 2.6408
lambda for C_s/C_b = 1e+06: 3.3669
temperature 1273.15 K, thickness 500 um
C_s = 1.0e+16 cm^-3, C_I^eq = 1.0e+12 cm^-3, D_I = 3.0e-06 cm^2/s
Au_i: C_i^eq = 1.0e+14 cm^-3, D_i = 1.0e-05 cm^2/s
K = 3.000e+22 cm^-4 s^-1, D* = 3.000e-10 cm^2/s
starting value C_0 = 9.950e+13 cm^-3, time shift t_0 = 65.7 s
full model plateau at 5 s, fast Au_i: 9.946e+13 cm^-3
centre concentration in cm^-3: ideal, lower, numerical, upper
  15 min: 3.684e+14 3.647e+14 3.742e+14 3.816e+14
  60 min: 7.368e+14 7.207e+14 7.342e+14 7.435e+14
  240 min: 1.474e+15 1.404e+15 1.446e+15 1.477e+15
growth power of centre value, 60 to 240 min: 0.489
L' at 60 min = 255.58 um (L = 250 um)
profile at 60 min in cm^-3: depth, lower, numerical, upper
  5 um: 5.770e+15 6.051e+15 1.000e+16
  25 um: 2.419e+15 2.531e+15 2.876e+15
  50 um: 1.542e+15 1.596e+15 1.690e+15
  100 um: 1.007e+15 1.033e+15 1.059e+15
  250 um: 7.207e+14 7.342e+14 7.435e+14
dose at 60 min in cm^-2: lower 6.742e+13, numerical 6.962e+13, upper 7.893e+13
limit test, centre: full 7.301e+14, reduced 7.307e+14 cm^-3
storage ratio C_s C_I^eq/C^2 at centre, 60 min: 0.0186
full model, centre at 60 min: 6.871e+14 cm^-3 (-6.4 %)
vacancy path, D_V C_V^eq/(D_I C_I^eq) = 1.0: 7.436e+14 cm^-3 (+1.3 %)
dislocations 1e+03 cm^-2, core radius 1 nm: 7.857e+14 cm^-3 (+7.0 %)
intrinsic carriers, rough gap 0.8 eV: 5.7e+18 cm^-3, n_i/C_s = 573
every check passed
```
